\section*{Secular approximation and quantum-number scaling of Si–H bond population rates}

\section{Lifetimes that do not match the relaxation time}

Take a Si--H bending mode at a Si/SiO$_2$ interface, with a quantum of $0.08$ eV, at $400$ K, and let its excess energy decay with a time constant of $10$ ps. The level $n=1$ then lives $7.54$ ps and the level $n=5$ lives $1.61$ ps. Neither is $10$ ps, and their ratio is $4.67$, not $5$. All three times belong to one damping process. The rates behind them are derived here, first for a cold bath and then for a general one.

The bond coordinate is measured from equilibrium and written $q=q_0x$, with $x=a+a^\dagger$, $[a,a^\dagger]=1$ and $q_0$ the zero-point amplitude. The Hamiltonian is
\begin{equation}
H=\hbar\omega a^\dagger a+H_B+q_0xB .
\end{equation}
The zero-point energy is dropped because a constant has no effect on the dynamics. $B$ is a Hermitian bath operator with zero thermal mean; it may itself be a product of phonon coordinates. The coupling is linear in the bond coordinate, and the bond is harmonic.

\section{Simple case: a cold bath}

Let the bath start in its ground state, with energy $E_0$. It can take energy but cannot supply it. The golden rule for a drop from $n$ to $n-1$ reads
\begin{equation}
W_{n\to n-1}=\frac{2\pi q_0^2}{\hbar}\,|\langle n-1|x|n\rangle|^2
\sum_j|B_{j0}|^2\,\delta(E_j-E_0-\hbar\omega).
\end{equation}
Since $a|n\rangle=\sqrt n\,|n-1\rangle$, while $a^\dagger|n\rangle$ has no component on $|n-1\rangle$, the squared matrix element is $n$. Everything else is independent of $n$ because the levels are equally spaced. Calling it $\gamma$ gives $W_{n\to n-1}=n\gamma$.

The populations therefore obey
\begin{equation}
\dot P_m=\gamma\left[(m+1)P_{m+1}-mP_m\right].
\label{cold}
\end{equation}
For a start in level $n_0$, try a binomial distribution with $p=e^{-\gamma t}$:
\begin{equation}
P_m=\binom{n_0}{m}p^m(1-p)^{n_0-m}.
\end{equation}
Using $\dot p=-\gamma p$,
\begin{align}
\dot P_m&=-\gamma p\binom{n_0}{m}\left[mp^{m-1}(1-p)^{n_0-m}
-(n_0-m)p^m(1-p)^{n_0-m-1}\right]\nonumber\\
&=-\gamma mP_m+\gamma(n_0-m)\binom{n_0}{m}p^{m+1}(1-p)^{n_0-m-1}.
\end{align}
The identity $(n_0-m)\binom{n_0}{m}=(m+1)\binom{n_0}{m+1}$ turns the last term into $\gamma(m+1)P_{m+1}$, so Eq.~(\ref{cold}) is satisfied. The distribution is that of $n_0$ quanta, each surviving independently with probability $e^{-\gamma t}$. This is the meaning of the factor $n$: any of the $n$ quanta may be the first to go. The mean number decays at the rate $\gamma$ even though the level $n_0$ is left at the rate $n_0\gamma$.

As a limit, $n=0$ has zero decay rate, as a ground state in a cold bath must. What the golden rule leaves open is whether populations may be followed without the coherences between levels. That requires the density matrix.

\section{General bath: the equation before averaging}

Pass to the interaction picture, where
\begin{equation}
x(t)=ae^{-i\omega t}+a^\dagger e^{i\omega t}.
\end{equation}
Assume that bond and bath start uncorrelated, with the bath in a stationary state. Integrating the von Neumann equation once, inserting the result into itself and tracing over the bath gives a first-order term, which vanishes because $\langle B\rangle=0$, and a double commutator. For weak coupling the full state in that commutator is replaced by $\rho(t-\tau)\otimes\rho_B$. If the bath correlation $C(\tau)=\langle B(\tau)B(0)\rangle$ dies out before $\rho$ changes appreciably, $\rho(t-\tau)$ may be replaced by $\rho(t)$ and the time integral extended to infinity.

Write $X=x(t)$ and $Y=x(t-\tau)$. The four terms of the double commutator, traced over the bath, are
\begin{equation}
C\,XY\rho-C^*X\rho Y-C\,Y\rho X+C^*\rho YX
=C[X,Y\rho]-C^*[X,\rho Y],
\end{equation}
where $C(-\tau)=C^*(\tau)$ was used. Hence
\begin{equation}
\dot\rho=-[x(t),G\rho-\rho G^\dagger],\qquad
G(t)=\frac{q_0^2}{\hbar^2}\int_0^\infty C(\tau)x(t-\tau)\,d\tau .
\label{red}
\end{equation}
In $x(t-\tau)$ the operator $a$ carries $e^{-i\omega t}e^{i\omega\tau}$ and $a^\dagger$ carries the conjugate factor, so
\begin{equation}
G=\Gamma_+ae^{-i\omega t}+\Gamma_-a^\dagger e^{i\omega t},\qquad
\Gamma_\pm=\frac{q_0^2}{\hbar^2}\int_0^\infty C(\tau)e^{\pm i\omega\tau}d\tau .
\end{equation}
Split $\Gamma_\pm=\gamma_\pm/2+iS_\pm$ into real and imaginary parts. Because $C(-\tau)=C^*(\tau)$, the sum $\Gamma_\pm+\Gamma_\pm^*=\gamma_\pm$ is the same integral taken over all $\tau$.

\section{The secular step}

Multiply out Eq.~(\ref{red}). Products of one $a$ and one $a^\dagger$ carry no time factor. Products of two $a$ carry $e^{-2i\omega t}$:
\begin{equation}
\dot\rho\,\big|_{aa}=e^{-2i\omega t}\left\{-\Gamma_+[a,a\rho]+\Gamma_-^*[a,\rho a]\right\},
\end{equation}
and the Hermitian conjugate carries $e^{2i\omega t}$. Diagonal elements of this expression contain
\begin{align}
\langle n|aa\rho|n\rangle&=\sqrt{(n+1)(n+2)}\,\rho_{n+2,n},\nonumber\\
\langle n|a\rho a|n\rangle&=\sqrt{n(n+1)}\,\rho_{n+1,n-1},\\
\langle n|\rho aa|n\rangle&=\sqrt{n(n-1)}\,\rho_{n,n-2}.\nonumber
\end{align}
The oscillating terms thus feed populations from coherences two quanta apart. Their size follows from an integration by parts. For a slowly varying $g$ of order $\gamma_+$,
\begin{equation}
\int_0^tg\,e^{-2i\omega s}ds=\left[\frac{g\,e^{-2i\omega s}}{-2i\omega}\right]_0^t
+\frac{1}{2i\omega}\int_0^t\dot g\,e^{-2i\omega s}ds .
\end{equation}
The first part is of order $\gamma_+/\omega$. In the second, $\dot g$ is of order $\gamma_+^2$, and a time $1/\gamma_+$ again gives at most $\gamma_+/\omega$. The matrix elements make the prefactors grow with $n$. The secular approximation drops these terms, which requires $n\gamma_\pm\ll\omega$ and shifts $S_\pm$ that are equally small.

The stationary terms are
\begin{align}
\dot\rho={}&-\Gamma_+(a^\dagger a\rho-a\rho a^\dagger)+\Gamma_+^*(a\rho a^\dagger-\rho a^\dagger a)\nonumber\\
&-\Gamma_-(aa^\dagger\rho-a^\dagger\rho a)+\Gamma_-^*(a^\dagger\rho a-\rho aa^\dagger).
\end{align}
Inserting the real and imaginary parts gives
\begin{align}
\dot\rho={}&-i[S_+a^\dagger a+S_-aa^\dagger,\rho]
+\gamma_+\left(a\rho a^\dagger-\tfrac12\{a^\dagger a,\rho\}\right)\nonumber\\
&+\gamma_-\left(a^\dagger\rho a-\tfrac12\{aa^\dagger,\rho\}\right).
\label{sec}
\end{align}
The operators in the first commutator are diagonal in $n$, so the frequency shifts do not act on populations. For the rest, $\langle n|a\rho a^\dagger|n\rangle=(n+1)P_{n+1}$ and $\langle n|a^\dagger\rho a|n\rangle=nP_{n-1}$, while $a^\dagger a$ and $aa^\dagger$ have diagonal values $n$ and $n+1$. Therefore
\begin{equation}
\dot P_n=\gamma_+[(n+1)P_{n+1}-nP_n]+\gamma_-[nP_{n-1}-(n+1)P_n].
\label{ladder}
\end{equation}
Downward rates are proportional to the initial quantum number and upward rates to the final one, $n+1$. The factors come from the harmonic matrix elements; the secular step closes the equation on the populations. With $\gamma_-=0$, Eq.~(\ref{ladder}) returns to the cold ladder.

To see the size of the dropped terms, Eq.~(\ref{red}) was integrated numerically with 14 levels, at the thermal ratio $\gamma_-/\gamma_+$ of the example and with shifts $S_+=0.25\kappa$ and $S_-=-0.15\kappa$, where $\kappa=\gamma_+-\gamma_-$. From the superposition $(|0\rangle+|2\rangle)/\sqrt2$, the largest population error of Eq.~(\ref{ladder}) up to $\kappa t=1$ was $0.028$ for $\kappa/\omega=0.04$ and $0.0077$ for $\kappa/\omega=0.01$, a fall by $3.6$ for a fourfold weaker damping. From the pure level $n=2$, at $\kappa/\omega=0.01$, it was $0.0006$: here the coherence must first be created by the dropped terms themselves. With these shifts the error is nevertheless of first order at weak damping, $0.00015$ at $\kappa/\omega=0.0025$. With $S_\pm=0$ it is about $0.00025$ at $\kappa/\omega=0.01$ and falls by about $15$ for a fourfold weaker damping, a second-order effect.

\section{A bath in equilibrium}

Let the bath have energies $E_i$ and Boltzmann weights $p_i$. Writing out the trace in $C(\tau)$ and integrating over all $\tau$ gives
\begin{equation}
\gamma_\pm=\frac{2\pi q_0^2}{\hbar}\sum_{ij}p_i|B_{ij}|^2\,\delta(E_j-E_i\mp\hbar\omega).
\end{equation}
For the ground state alone, $\gamma_+$ is the cold-bath $\gamma$ found above. In $\gamma_-$ exchange the names $i$ and $j$. The delta function becomes that of $\gamma_+$, and the weight becomes $p_j=p_ie^{-\hbar\omega/kT}$. Hence
\begin{equation}
\gamma_-=e^{-\hbar\omega/kT}\gamma_+ .
\end{equation}
With $N=1/(e^{\hbar\omega/kT}-1)$ one has $1-e^{-\hbar\omega/kT}=1/(N+1)$, so $\kappa=\gamma_+/(N+1)$ and
\begin{equation}
W_{n\to n-1}=n\kappa(N+1),\qquad W_{n\to n+1}=(n+1)\kappa N .
\label{rates}
\end{equation}

The mean quantum number changes by $-1$ or $+1$ in each jump:
\begin{align}
\frac{d\langle n\rangle}{dt}&=\sum_nP_n\left[-n\kappa(N+1)+(n+1)\kappa N\right]\nonumber\\
&=-\kappa(\langle n\rangle-N).
\label{mean}
\end{align}
The terms in $nN$ cancel, so $\kappa$ is the energy relaxation rate. The lifetime of a level, in contrast, counts jumps both ways:
\begin{equation}
\tau_n=\frac{1}{\kappa[n(N+1)+(n+1)N]}=\frac{1}{\kappa[n(2N+1)+N]} .
\label{life}
\end{equation}
This answers the opening question. Upward jumps shorten the life of a level and partly undo the energy loss of the downward ones.

Two limits frame the result. For $kT\ll\hbar\omega$, $\tau_1/\tau_5\to5$. For $kT\gg\hbar\omega$, $N$ is large and $\tau_n\to1/[\kappa N(2n+1)]$, so the ratio falls to $11/3$; the secular step then needs $n\kappa N\ll\omega$, a stronger demand than $\kappa\ll\omega$. At equilibrium, balance between neighbouring levels requires $(n+1)\kappa(N+1)P_{n+1}=(n+1)\kappa NP_n$, which gives $P_{n+1}/P_n=N/(N+1)=e^{-\hbar\omega/kT}$, the Boltzmann ratio.

\section{A Hamiltonian without the three approximations}

Weak coupling, short memory and the secular step can be avoided together if the bath is a set of harmonic modes coupled through their coordinates. The total Hamiltonian is then quadratic and its normal modes give the motion. This was done for 700 bath modes with frequencies up to $3\omega$, a smooth cutoff, a counterterm that cancels the static softening of the bond, and the example's ratio $\hbar\omega/kT$. The starts were $n=1$, $2$ and $4$, and populations up to $n=6$ were compared with Eq.~(\ref{ladder}) at $\kappa t=0.25$, $0.5$ and $1$.

The largest difference was $0.021$ at $\kappa/\omega=0.02$ and $0.0051$ at $\kappa/\omega=0.005$. It falls by four when the damping does, as an error of first order in $\kappa/\omega$ should. At the weaker damping and $\kappa t=0.5$, the start $n=4$ leaves a population of $0.324$ in $n=2$ according to the Hamiltonian and $0.326$ according to the ladder. This bath has modes at the bond frequency, which the next one lacks.

\section{A bath that must take two phonons}

The bending quantum of $0.08$ eV lies above the phonon energies of silicon, so a one-phonon process in the silicon is closed. The oxide also has vibrations of higher energy, which could open a one-phonon channel; they are left out of this model. Let $B$ be a product of two independent phonon coordinates with the same spectral density $J(E)$, confined to a model band from $0.02$ to $0.06$ eV. Each coordinate contributes
\begin{equation}
c(\tau)=\int dE\,J(E)\left[(N_E+1)e^{-iE\tau/\hbar}+N_Ee^{iE\tau/\hbar}\right],
\end{equation}
with $N_E$ the Bose occupation, and $C\propto c^2$. At $\pm\hbar\omega$ the surviving terms create or absorb two phonons; emission of one with absorption of another supplies at most $0.04$ eV. With $E'=\hbar\omega-E$,
\begin{align}
\gamma_+&\propto\int dE\,J(E)J(E')(N_E+1)(N_{E'}+1),\\
\gamma_-&\propto\int dE\,J(E)J(E')N_EN_{E'} .
\end{align}
Since $N_E/(N_E+1)=e^{-E/kT}$, each pair has the ratio $e^{-(E+E')/kT}=e^{-\hbar\omega/kT}$, as the general proof demands. The ladder law is unchanged, but the difference
\begin{equation}
(N_E+1)(N_{E'}+1)-N_EN_{E'}=1+N_E+N_{E'}
\end{equation}
makes $\kappa$ depend on temperature. For two phonons of $0.04$ eV at $400$ K this factor is $\coth(0.04/0.06894)=1.91$. Integrating over the band, with $J$ a squared-sine hump, gives $\kappa(400\,\mathrm K)/\kappa(10\,\mathrm K)=1.95$. The value is slightly larger because $N_E$ is convex, so unequal pairs have a larger $N_E+N_{E'}$. Between $300$ and $400$ K, $\kappa$ rises by a factor $1.24$.

The memory time of this bath, $\int_0^\infty|C|\,d\tau/|C(0)|$, is $48$ fs. That is $3\%$ of the lifetime of $n=5$, so the short-memory step is justified for the levels considered.

\section{Numbers for the Si--H bend}

At $400$ K, $kT=0.03447$ eV and $\hbar\omega/kT=2.321$, so $N=1/(e^{2.321}-1)=0.109$. With $\kappa=0.1$ ps$^{-1}$ the basic rates are $\kappa(N+1)=0.111$ and $\kappa N=0.0109$ ps$^{-1}$. The angular frequency is $121.5$ rad/ps, hence $\kappa/\omega=8\times10^{-4}$. For $n=5$ the downward rate is $5\times0.1109=0.554$ ps$^{-1}$ and the upward rate $6\times0.0109=0.065$ ps$^{-1}$. Their sum gives the lifetime of $1.61$ ps. The ground level lives $92$ ps.

Start in $n=3$ and wait $10$ ps. Numerical solution of Eq.~(\ref{ladder}) gives populations $0.264$, $0.406$, $0.242$, $0.073$ and $0.013$ for $n=0$ to $4$. Their mean agrees with Eq.~(\ref{mean}): $0.109+2.891\,e^{-1}=1.17$. The chance of never having left $n=3$ is $e^{-10/2.658}=0.023$, so about $0.050$ of the $0.073$ found there has left and returned. In a cold bath with the same $\kappa$ there is no return, and the population would be $e^{-3}=0.050$.

\section{What a real bond changes}

\textbf{Anharmonicity.} Replace the parabola by a cosine well of equal curvature with a barrier of $2.5$ eV, and diagonalize it on a grid. Near the bottom of the well the level spacing falls by $0.65$ meV per quantum, ten times $\hbar\kappa=0.066$ meV; between the transitions $4\to3$ and $5\to4$ the fall is $0.68$ meV. Transfer of coherence between neighbouring level pairs, which Eq.~(\ref{sec}) treats as stationary, then rotates at $0.99$ ps$^{-1}$ for the lowest pairs and at $1.03$ ps$^{-1}$ from $(5,4)$ to $(4,3)$. The transfer itself grows with $n$: from the pair $(5,4)$ to $(4,3)$ its harmonic rate is $\kappa(N+1)\sqrt{20}=0.50$ ps$^{-1}$, so the rotation weakens it there but is only twice as fast. This concerns coherences, not populations. The population equation keeps its form, with altered rates. The squared matrix element for $5\to4$ is $1.035$ times the harmonic value, five times that of $1\to0$, and the two-phonon spectrum at the smaller spacing is $0.995$ of its value at $1\to0$. Together they put the $5\to4$ rate $3\%$ above the linear law. The upward rates change more, because a smaller spacing also raises the Boltzmann factor: the $5\to6$ rate is $13\%$ above six times that of $0\to1$. In this well, escape over the barrier, estimated as $(\omega/2\pi)e^{-2.5\,\mathrm{eV}/kT}$, is about $10^{-18}$ s$^{-1}$, and a semiclassical estimate of tunnelling from $n=5$ is far smaller still. Neither competes with relaxation.

\textbf{Degeneracy.} A Si--H bond on a symmetric site bends in two equivalent directions. With equal, independent baths and $n=n_x+n_y$, the downward rates add to $n\kappa(N+1)$ and the upward ones to $(n_x+1+n_y+1)\kappa N=(n+2)\kappa N$. The ground level is then excited at $0.022$ ps$^{-1}$, twice the single-mode value. For $n=5$ the same addition of $\kappa N$ raises the total rate by less than $2\%$.

\textbf{The device.} The quantum of $0.08$ eV and the relaxation time of order $10$ ps are rough typical values for the bend; the phonon band and the cosine well are models. In a transistor under bias the assumption that breaks is equilibrium, because channel carriers also excite the bond. For a round current density of $10^6$ A/cm$^2$ and an assumed cross-section of $10^{-17}$ cm$^2$, the rate $J\sigma/e$ is $6\times10^{-5}$ ps$^{-1}$, or $0.6\%$ of the thermal upward rate $\kappa N$. The fraction is proportional to both the current density and the cross-section. A drive current of $1$ mA per micrometre of width in a layer $2$ nm thick means $5\times10^7$ A/cm$^2$, which raises it to $29\%$. The cross-section is uncertain, and a value a few times larger would then make the two rates comparable. If the carriers couple weakly and linearly to the coordinate and have a short memory, they add to $\gamma_+$ and $\gamma_-$ in Eq.~(\ref{ladder}). The factors $n$ and $n+1$ then survive, while the Boltzmann ratio between $\gamma_-$ and $\gamma_+$ does not.

Numbers in the example were calculated in double precision.
